\section*{Capture probability at the bottom of a feature with non-sticking walls, part 2}

Gas enters a cavity through a flat mouth of area $A_m$ with uniform, cosine-distributed flux $J$ (molecules per unit area and time). The side wall captures nothing and re-emits by the cosine law. The flat bottom, of area $A_b$, captures each arrival with constant probability $s$. We seek the probability that an entering molecule is captured. $W$ is the transmission from mouth to bottom, $W'$ the probability that a molecule emitted uniformly from the bottom escapes before returning; $A_mW=A_bW'$. The bottom flux $g$ is in units of $J$, the flux on an open surface.

If uncaptured molecules leave the bottom from a fresh, uniformly chosen point, the capture probability $P$ obeys
\begin{equation}
P=\frac{Ws}{s+(1-s)W'} .
\label{eq:P}
\end{equation}
\begin{equation}
\frac1P=\frac1W+\frac{A_m}{A_b}\left(\frac1s-1\right),
\label{eq:general}
\end{equation}
\begin{equation}
g=\frac{W'}{s+(1-s)W'}=\frac1{1+s(1/W'-1)} .
\label{eq:gW}
\end{equation}
For equal areas $W'=W$ and
\begin{equation}
\frac1P=\frac1W+\frac1s-1 .
\label{eq:equal}
\end{equation}
\begin{equation}
1-g=P\left(\frac1W-1\right),\qquad g=P\,\frac1s .
\label{eq:ohm}
\end{equation}
Here $1/W-1$ is the transport resistance and $1/s$ the surface resistance.

If they leave from the landing point instead (local re-emission), $g$ varies over the bottom. $T(x,y)=T(y,x)$ is the probability density for travel from $x$ to $y$ by way of any number of wall hits. $e(x)$ is the escape probability from bottom point $x$ before return, and also the first-arrival flux there. For functions on the bottom, $(K\varphi)(x)=\int_bT(x,y)\varphi(y)\,dA_y$ and $\langle\varphi,\psi\rangle=\frac1{A_b}\int_b\varphi\,\psi\,dA$. $K$ is symmetric, $K1=1-e$ and $\langle1,e\rangle=W'$, where $1$ is the constant function. Then
\begin{equation}
g=e+qKg,\qquad q=1-s .
\label{eq:flux}
\end{equation}
\begin{equation}
P_{\rm loc}=s\,\frac{A_b}{A_m}\,\langle1,g\rangle .
\label{eq:Ploc}
\end{equation}

For a cylinder of radius $R$ and depth $L$, the fraction $F(L)/(\pi R^2)$ reaches the bottom directly, where
\begin{equation}
F(d)=\pi\left(\sqrt{R^2+d^2/4}-d/2\right)^2 .
\label{eq:disc}
\end{equation}
A flux balance over 120 wall rings gives $W=0.1910$ for $L=10R$.

\subsection{The formula as an upper bound}

For $s=1$ nothing is re-emitted and $P_{\rm loc}=W$. Let $0<s<1$ and put $B=1-qK$, so that \eqref{eq:flux} reads $Bg=e$. Two properties of $B$ are needed. Since $T\ge0$ and $2|\varphi(x)\varphi(y)|\le\varphi(x)^2+\varphi(y)^2$,
\begin{equation}
|\langle\varphi,K\varphi\rangle|\le\langle\varphi^2,K1\rangle
=\langle\varphi^2,1-e\rangle\le\langle\varphi,\varphi\rangle .
\end{equation}
For a symmetric operator this bounds the norm of $K$ by one. The series $B^{-1}=1+qK+q^2K^2+\dots$ therefore converges, and
\begin{equation}
\langle\varphi,B\varphi\rangle\ge(1-q)\langle\varphi,\varphi\rangle
=s\,\langle\varphi,\varphi\rangle\ge0 .
\label{eq:positive}
\end{equation}

Next express $e$ through $B$. From $K=(1-B)/q$,
\begin{equation}
e=(1-K)1=\frac{q-1+B}{q}\,1=\frac{B-s}{q}\,1 .
\end{equation}
Applying $B^{-1}$ and averaging over the bottom gives
\begin{equation}
\langle1,g\rangle=\frac1q\left(1-s\,\langle1,B^{-1}1\rangle\right).
\label{eq:mean}
\end{equation}
A lower bound on $\langle1,B^{-1}1\rangle$ is thus an upper bound on capture. Insert $\varphi=t\,1-B^{-1}1$, with $t$ a real number, into \eqref{eq:positive}:
\begin{equation}
t^2\langle1,B1\rangle-2t\,\langle1,1\rangle+\langle1,B^{-1}1\rangle\ge0 .
\label{eq:quad}
\end{equation}
Here $\langle1,1\rangle=1$. The choice $t=1/\langle1,B1\rangle$ gives
\begin{equation}
\langle1,B^{-1}1\rangle\ge\frac1{\langle1,B1\rangle}
=\frac1{1-q(1-W')}=\frac1{s+qW'},
\end{equation}
where $\langle1,K1\rangle=1-W'$ was used. With \eqref{eq:mean},
\begin{equation}
\langle1,g\rangle\le\frac1q\left(1-\frac{s}{s+qW'}\right)=\frac{W'}{s+qW'} .
\end{equation}
Multiply by $sA_b/A_m$ and use $A_bW'=A_mW$. The right-hand side becomes $Ws/[s+(1-s)W']$, the uniform result \eqref{eq:P}. Hence
\begin{equation}
P_{\rm loc}\le P .
\label{eq:bound}
\end{equation}

For $s<1$ equality requires $\varphi=0$, so $B1$ must be constant, and with it $K1$ and $e$. The formula therefore also holds for local re-emission if every point of the bottom has the same escape probability.

The sign has a simple origin. First arrivals are distributed in proportion to $e(x)$, so a molecule re-emitted where it first landed escapes with mean probability $\langle e,e\rangle/\langle1,e\rangle$. This is at least $\langle1,e\rangle=W'$, because the variance $\langle e,e\rangle-\langle1,e\rangle^2$ is not negative. Molecules land preferentially where escape is easy, and uniform re-emission removes that disadvantage.

\subsection{A cavity where the difference is large}

A cavity that widens below its mouth has a bottom with a well-exposed centre and a shadowed rim. Take a conical wall with mouth radius 1, bottom radius 3 and depth 1, and let $s=0.1$. Then $A_m/A_b=1/9$ and $W=0.9975$. The uniform law gives
\begin{equation}
\frac1P=\frac1{0.9975}+\frac19\,(10-1)=2.0025,\qquad P=0.4994 .
\end{equation}
The flux balance with the bottom divided into annuli, each re-emitting what it receives, gives $P_{\rm loc}=0.4509$. Path tracing with re-emission from the landing point gives $0.4509\pm0.0013$. Local re-emission thus lowers the capture by 9.7\% relative to the uniform law. The relative difference depends on $s$ as well as on the shape. It vanishes for $s=1$, where nothing is re-emitted, and for $s\to0$, where $g\to1$ everywhere under both laws.

\subsection{Worked example: tungsten on the bottom of an oxide hole}

In selective chemical vapour deposition of tungsten from WF$_6$ and silane, the metal grows on a conducting bottom while the oxide wall ideally stays bare. The non-sticking wall is then the intended condition of the process. The following inputs are rough typical values, chosen for illustration: a cylindrical hole of diameter 50\,nm and depth 250\,nm, a temperature of 573\,K, 0.01\,Torr each of WF$_6$ and silane at the mouth, a total pressure of 0.1\,Torr, and $s=0.1$ for WF$_6$ on the growing metal.

The depth is five diameters, so $W=0.1910$. Equation \eqref{eq:disc} shows how little of this is line-of-sight flight: with $R=25$\,nm and $d=250$\,nm,
\begin{equation}
\frac{F(L)}{\pi R^2}=\frac{(127.5-125)^2}{625}\approx0.01 .
\end{equation}
About 1\% of the entering molecules reach the bottom directly. The other 18\% that arrive have been re-emitted by the wall at least once.

With equal areas, \eqref{eq:equal} gives
\begin{equation}
\frac1P=5.235+10.000-1=14.235,\qquad P=0.07025 .
\end{equation}
Path tracing with uniform re-emission gives $0.0701\pm0.0007$. The single-attempt product $Ws=0.0191$ is smaller by a factor of 3.7, so most captured molecules were not captured at their first arrival. The surface resistance, 10, exceeds the transport resistance, $5.235-1=4.235$. These figures use 120 rings; in the limit of fine rings $W=0.19094$, so that $1/W=5.237$ and $P=0.07024$, and the last digits of the numbers derived from them below shift accordingly. The bottom flux is
\begin{equation}
g=\frac Ps=\frac{0.07025}{0.1}=0.70
\end{equation}
of that on the open surface.

The growth rate follows from the entering flux. In a gas of number density $n$ and mean speed $\bar v$ the flux onto a plane is $n\bar v/4$. With $n=p/k_BT$ and $\bar v=\sqrt{8k_BT/\pi m}$,
\begin{equation}
J=\frac{p}{4k_BT}\sqrt{\frac{8k_BT}{\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}} .
\label{eq:J}
\end{equation}
For WF$_6$, with $m=297.8$ atomic mass units, this is $J=8504$ molecules per nm$^2$ and second. Body-centred cubic tungsten has two atoms per cubic cell. A lattice constant of 0.3165\,nm gives $2/0.3165^3=63.08$ atoms per nm$^3$. In a selective process the oxide around the hole ideally stays bare, so the open surface here means a flat tungsten area exposed to the same gas, taken as a reference. Each captured WF$_6$ molecule supplies one tungsten atom, so the rates on the open surface and at the bottom are
\begin{align}
v_{\rm open}&=\frac{8504\times0.1}{63.08}=13.5\ \text{nm/s},\\
v_{\rm bottom}&=\frac{8504\times0.07025}{63.08}=9.5\ \text{nm/s}.
\end{align}
The bottom rate equals about 0.57\,$\mu$m per minute.

\subsection{Sizes of the neglected effects}

\emph{Local re-emission.} It lowers $P$ by 0.03\% relative to the uniform law, with the flux at the centre of the bottom 2.8\% above the mean over the outermost of 50 annuli (120 wall rings, too coarse near the corner, give 2.7\%), and about 3.1\% above that at the edge itself. The small correction accords with the condition for equality: if $g$ were a constant $c$, \eqref{eq:flux} would read $c=e+qc(1-e)$, so $e=sc/(1-qc)$ would be constant too.

\emph{Gas collisions.} For a collision diameter of 0.5\,nm and the total pressure of 0.1\,Torr, the single-gas estimate of the mean free path is $5.3\times10^5$\,nm, some 2100 times the depth. A heavy molecule in a light carrier gas collides more often: for WF$_6$ in hydrogen the hard-sphere estimate with the same diameter is about $6\times10^4$\,nm, still some 250 times the depth. Collisions inside the hole are negligible at this pressure.

\emph{Wall capture.} Let the wall have a sticking probability of 0.001, one hundredth of that of the bottom. Bottom capture falls from 0.07025 to 0.06749, or by 4\%, but the wall now captures 0.0159 per entering molecule, nearly a quarter of what the bottom takes. The reason is area: the wall has $2L/R=20$ times the area of the mouth. Dividing, $0.0159/(20\times0.001)=0.79$, so the mean flux on the wall is 79\% of $J$. A wall sticking that looks small beside $s$ can still deposit a considerable amount of metal on the wall.

\emph{Silane supply.} The balance of flux and capture in \eqref{eq:ohm}, $1-g=P(1/W-1)$, does not involve $s$. It applies to any species that is consumed only at the bottom and is otherwise re-emitted uniformly from it. Silane, with a mass of 32.1 atomic mass units, enters at 25\,901 molecules per nm$^2$ and second. If two silane molecules are consumed per WF$_6$, the capture per entering silane molecule is
\begin{equation}
P_{\rm Si}=\frac{2\times8504\times0.07025}{25\,901}=0.0461,
\end{equation}
and the silane flux at the bottom is lower than at the mouth by $0.0461\times4.235=0.195$, or about 20\%. The model keeps $s$ fixed all the same. If the reaction slows when silane is scarce but stays proportional to the WF$_6$ flux, the bottom rate is overestimated. If instead the rate is proportional to the silane flux alone, the sticking probability of WF$_6$ is no longer constant. Silane then has the constant sticking probability $2\times8504\times0.1/25\,901=0.0657$, for the same rate on the open surface, and \eqref{eq:gW} gives a bottom rate of $1/(1+0.0657\times4.235)=0.78$ of the open-surface rate. In that case the value 0.70 is an underestimate.

\emph{Taper.} Let the bottom diameter be 40\,nm, with the mouth, the depth and $s$ unchanged. The transmission drops to 0.1388 and $P$ to 0.0470, yet the bottom flux rises from 0.70 to 0.73 of the open-surface value. Equation \eqref{eq:gW} explains this, because the flux per unit bottom area depends on $s$ and on the escape probability alone. That probability is $W'=(50/40)^2\times0.1388=0.217$, above the value 0.191 of the straight hole. Fewer molecules are captured in total, but on a smaller area.

\emph{Filling.} As metal grows, the hole becomes shallower. At half the initial depth $W=0.3106$ and $P=0.0818$, and the growth rate is 11.0\,nm/s, 16\% above its initial value. The formula applies at each stage with the current depth.

\subsection{Relation to the real process}

The inputs are illustrative and describe no particular reactor, so the growth rates found here are examples and not predictions. The sticking probability is the least certain input, since it depends on temperature, on the gas mixture and on the state of the surface. At fixed geometry, \eqref{eq:gW} shows what this uncertainty does: $s=0.01$ would give $g=1/(1+0.04235)=0.96$, and $s=1$ would give $g=W=0.19$. Two assumptions need checking in a real process. The first is a constant $s$, in view of the 20\% loss of silane at the bottom. The second is a wall that captures nothing, since nuclei on the oxide end the selectivity and then grow. The pressures are those at the mouth; depletion in the reactor above the wafer would lower $J$, and with it both growth rates, but not their ratio as long as $s$ stays the same. The numerical output printed after this text lists the inputs and most of the values used here.

\section*{Table of computed values}
\begin{verbatim}
TESTS (lengths in units of the mouth radius)
taper: bottom radius 0.5, depth 3.0, s = 0.2
taper W, flux balance / rays: 0.1477 / 0.1474
taper bottom-to-mouth escape, rays: 0.5920
taper (A_m/A_b) W, rays: 0.5898
taper P, general law: 0.0439
taper P, rays: 0.0431 +- 0.0005
taper P, equal-area law misapplied: 0.0929
cavity: bottom radius 3.0, depth 1.0, s = 0.1
cavity W: 0.9975
cavity P, uniform re-emission law: 0.4994
cavity P, local, flux balance: 0.4509
cavity P, local, rays: 0.4509 +- 0.0013
EXAMPLE INPUTS (rough typical values)
diameter, depth: 50 nm, 250 nm
bottom sticking s: 0.1
temperature: 573 K
WF6, silane, total pressure: 0.01, 0.01, 0.1 Torr
WF6, silane mass: 297.8, 32.1 u
bcc tungsten lattice constant: 0.3165 nm
EXAMPLE RESULTS
transmission W: 0.1910 (finer mesh 0.1910)
1/W, 1/s, 1/P: 5.235, 10.000, 14.235
capture probability P: 0.07025
P from rays: 0.07006 +- 0.00066
single-attempt product W s: 0.01910
bottom/open-surface flux P/s: 0.7025
WF6 impingement on open surface: 8503.7 per nm^2 s
tungsten atom density: 63.08 per nm^3
growth rate, open surface: 13.48 nm/s
growth rate, hole bottom: 9.47 nm/s
NEGLECTED EFFECTS
local re-emission lowers P by: 0.0327 %
flux centre/edge of bottom: 1.0265
collision diameter: 0.5 nm
mean free path: 5.34e+05 nm
mean free path / depth: 2137
wall sticking assumed: 0.001
  bottom capture, wall capture: 0.06749, 0.01586
silane used per WF6: 2
  silane impingement: 25901.0 per nm^2 s
  silane capture per entering molecule: 0.0461
  silane flux loss at bottom: 19.5 %
tapered bottom diameter: 40 nm
  W, P: 0.1388, 0.04702
  bottom/open-surface flux: 0.7347
half-filled hole, W, P: 0.3106, 0.08183
  growth rate: 11.03 nm/s
\end{verbatim}
